# Radiative recombination coefficient of a nondegenerate semiconductor from its absorption spectrum: a numerical check

```python
# Result under test: the radiative coefficient of a nondegenerate semiconductor is
#   B = R0/ni^2,  R0 = integral alpha nr^2 E^2/(pi^2 hbar^3 c^2)/(exp(E/kT)-1) dE
# alpha: net band-to-band absorption coefficient (1/cm); nr: refractive index;
# E: photon energy (eV); ni: intrinsic density (1/cm^3); kT: thermal energy (eV).
# Example: rough silicon parameters and an indirect edge with one phonon energy.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

kB = sc.k / sc.e
hbar = sc.hbar / sc.e
c = sc.c * 100

# ---- thermal absorption in a dispersive medium: explicit sum over box modes
# units hbar = c = kT = 1; index 1.5 + 0.05 E; trial absorption E^2
def photon_energy(k):
    return (-1.5 + np.sqrt(2.25 + 0.2 * k)) / 0.1

dk = 0.6
idx = np.arange(150)
mult = np.where(idx == 0, 1.0, 2.0)
k = dk * np.sqrt(idx[:, None, None]**2 + idx[None, :, None]**2
                 + idx[None, None, :]**2)
weight = mult[:, None, None] * mult[None, :, None] * mult[None, None, :]
k[0, 0, 0] = 1.0
weight[0, 0, 0] = 0.0      # the summand vanishes at k = 0
en = photon_energy(k)
step = 1e-4
v_group = (photon_energy(k + step) - photon_energy(k - step)) / (2 * step)
common = weight * en**2 / np.expm1(en) * 2 * (dk / (2 * np.pi))**3
mode_sum = np.sum(common * v_group)
phase_sum = np.sum(common / (1.5 + 0.05 * en))
mode_formula = quad(lambda e: e**2 * (1.5 + 0.05 * e)**2 * e**2
                    / np.pi**2 / np.expm1(e), 1e-9, 60)[0]
assert abs(mode_sum / mode_formula - 1) < 1e-3
assert abs(phase_sum / mode_formula - 1) > 0.05
del k, weight, en, v_group, common

# ---- one transition: absorption by time propagation, emission by photon sum
# Hartree atomic units
c_au, eps0, gap_au, dipole, index_au = 1 / sc.alpha, 1 / (4 * np.pi), 0.5, 1.0, 2.0
def field(t):
    return 1e-4 * np.exp(-t**2 / 200) * np.cos(gap_au * t)

def two_level(t, y):
    coupling = -dipole * field(t)
    return [-1j * coupling * y[1], -1j * (gap_au * y[1] + coupling * y[0])]

sol = solve_ivp(two_level, (-80, 80), [1 + 0j, 0j], rtol=1e-9, atol=1e-13,
                max_step=0.5)
excited = abs(sol.y[1, -1])**2
tt = np.linspace(-80, 80, 20001)
field_ft = simpson(field(tt) * np.exp(1j * gap_au * tt), x=tt)
fluence = eps0 * index_au * c_au * abs(field_ft)**2 / np.pi
orient = quad(lambda u: u**2 / 2, -1, 1)[0]
sigma_area = gap_au * excited * orient / fluence
from_absorption = sigma_area * index_au**2 * gap_au**2 / (np.pi * c_au)**2

mu_nodes, mu_w = np.polynomial.legendre.leggauss(12)
phis = 2 * np.pi * np.arange(16) / 16
dip_vec = dipole * np.array([0.6, 0.0, 0.8])
angular = 0.0
for mu, wm in zip(mu_nodes, mu_w):
    sn = np.sqrt(1 - mu**2)
    for ph in phis:
        pol1 = np.array([mu * np.cos(ph), mu * np.sin(ph), -sn])
        pol2 = np.array([-np.sin(ph), np.cos(ph), 0.0])
        angular += wm * 2 * np.pi / 16 * ((dip_vec @ pol1)**2 + (dip_vec @ pol2)**2)
k_res = index_au * gap_au / c_au
emission = (2 * np.pi / (2 * np.pi)**3 * k_res**2 * index_au / c_au
            * gap_au / (2 * eps0 * index_au**2) * angular)
assert abs(emission / from_absorption - 1) < 1e-3

# ---- rough silicon parameters
T, Eg, Ep, A, nr = 300.0, 1.12, 0.058, 7000.0, 3.5
me, mh = 1.1, 1.1                  # density-of-states masses, all valleys included
doping, thickness = 1e16, 0.02     # 1/cm^3, cm
Ry, eps_r = 0.015, 11.7            # exciton binding (eV), static permittivity
auger = 4e-31                      # cm^6/s, heavy doping; several times larger in lightly doped Si
mobility, m_cond = 1000.0, 0.26    # cm^2/Vs, conductivity mass
kT = kB * T
K = nr**2 / (np.pi**2 * hbar**3 * c**2)

def band_density(m, temp):
    return 2 * (m * sc.m_e * sc.k * temp / (2 * np.pi * sc.hbar**2))**1.5 * 1e-6

Nc, Nv = band_density(me, T), band_density(mh, T)
ni = np.sqrt(Nc * Nv) * np.exp(-Eg / (2 * kT))
N = 1 / np.expm1(Ep / kT)

def alpha(e, edge=Eg):
    return A * (N * np.maximum(e - edge + Ep, 0)**2
                + (N + 1) * np.maximum(e - edge - Ep, 0)**2)

grid = np.linspace(Eg - Ep - 0.05, Eg + 1.3, 200001)
bose = 1 / np.expm1(grid / kT)
spectrum = K * alpha(grid) * grid**2 * bose
R0 = simpson(spectrum, x=grid)
B = R0 / ni**2

def closed_B(temp):
    t = kB * temp
    occ = 1 / np.expm1(Ep / t)
    poly = lambda x: x**2 + 6 * x * t + 12 * t**2
    lower = (occ + 1) * poly(Eg - Ep)
    upper = occ * poly(Eg + Ep)
    pre = 2 * A * K * t**3 / (band_density(me, temp) * band_density(mh, temp))
    return pre * (lower + upper), lower / (lower + upper)

B_closed, share_emit = closed_B(T)
assert abs(B_closed / B - 1) < 1e-5

# ---- independent road: sum over electrons and holes with Fermi factors
gl, gw = np.polynomial.legendre.leggauss(160)
root = 4 * (gl + 1)
x = root**2
wx = 4 * gw * 2 * root**2          # weight of sqrt(x) dx
pair = A / quad(lambda u: np.sqrt(u * (1 - u)), 0, 1)[0]

def fermi(y):
    return 1 / (1 + np.exp(y))

def density(eta, Nband):
    return Nband * 2 / np.sqrt(np.pi) * np.sum(wx * fermi(x - eta))

def carrier_rate(eta_e, eta_h):
    we, wh = wx * fermi(x - eta_e), wx * fermi(x - eta_h)
    total = 0.0
    for w_ph, e0 in ((N + 1, Eg - Ep), (N, Eg + Ep)):
        photon = e0 + kT * (x[:, None] + x[None, :])
        total += w_ph * (we @ photon**2 @ wh)
    return K * pair * kT**3 * total

eta_eq = -8.0
equilibrium = carrier_rate(eta_eq, -Eg / kT - eta_eq)
assert abs(equilibrium / R0 - 1) < 2e-3
for ee, eh in ((-8.0, -12.0), (-7.0, -7.0)):
    Bc = carrier_rate(ee, eh) / (density(ee, Nc) * density(eh, Nv))
    assert abs(Bc / B - 1) < 2e-3

# emission over net absorption at one photon energy, degenerate carriers
eta_e, eta_h = 1.0, 0.5
for e_ph in (Eg + 0.02, Eg + 0.12):
    down = up = 0.0
    for w_down, w_up, e0 in ((N + 1, N, Eg - Ep), (N, N + 1, Eg + Ep)):
        u = (e_ph - e0) / kT
        if u <= 0:
            continue
        full = lambda y: np.sqrt(y * (u - y)) * fermi(y - eta_e) * fermi(u - y - eta_h)
        empty = lambda y: np.sqrt(y * (u - y)) * fermi(eta_e - y) * fermi(eta_h - u + y)
        down += w_down * quad(full, 0, u)[0]
        up += w_up * quad(empty, 0, u)[0]
    expected = 1 / np.expm1(e_ph / kT - (Eg / kT + eta_e + eta_h))
    assert abs(down / (up - down) / expected - 1) < 1e-5

# ---- Coulomb enhancement of the pair contact probability
def contact(ratio):
    levels = np.arange(1, 3001)
    bound = (4 * np.pi * ratio)**1.5 / np.pi * np.sum(np.exp(ratio / levels**2) / levels**3)
    def integrand(s):
        X = 2 * np.pi * np.sqrt(ratio) / s
        return 4 / np.sqrt(np.pi) * s**2 * np.exp(-s**2) * X / (-np.expm1(-X))
    return bound + quad(integrand, 1e-8, 9)[0]

ratio = Ry / kT
g_contact = contact(ratio)
h = 0.01
r = h * np.arange(1, 1500)
ev, vec = eigh_tridiagonal(2 / h**2 - 2 / r, -np.ones(len(r) - 1) / h**2)
origin = (vec[0] / h**1.5 / (1 - h))**2 / (4 * np.pi)
g_grid = (4 * np.pi * ratio)**1.5 * np.sum(origin * np.exp(-ratio * ev))
assert abs(g_grid / g_contact - 1) < 0.01

# ---- reabsorption in a slab with random scattering and a perfect rear mirror
def reabsorbed(aw):
    return 4 * nr**2 * aw / (1 + 4 * nr**2 * aw)

rng = np.random.default_rng(4)
count, aw_test, lost = 200000, 0.01, 0
start = rng.random(count)
cosine = rng.uniform(-1, 1, count)
front = cosine > 0
dist = np.where(front, start, 1 - start)
cosine = np.abs(cosine) + 1e-12
while len(cosine):
    alive = rng.random(len(cosine)) < np.exp(-aw_test * dist / cosine)
    lost += np.sum(~alive)
    escape = front & (1 - cosine**2 < 1 / nr**2)
    keep = alive & ~escape
    front = ~front[keep]
    cosine = np.sqrt(1 - rng.random(len(front)))
    dist = np.ones(len(front))
assert abs(lost / count - reabsorbed(aw_test)) < 0.02
p_re = simpson(spectrum * reabsorbed(alpha(grid) * thickness), x=grid) / R0

# ---- further sizes
above = grid >= Eg - Ep
photons = simpson((nr**3 * grid**2 * bose / (np.pi**2 * hbar**3 * c**3))[above],
                  x=grid[above])
peak = grid[np.argmax(spectrum)]
mean_e = simpson(spectrum * grid, x=grid) / R0
B_edge = simpson(K * alpha(grid, Eg - Ry) * grid**2 * bose, x=grid) / ni**2
kappa_ratio = alpha(peak) * hbar * c / (2 * peak * nr)
tau_scatter = mobility * 1e-4 * m_cond * sc.m_e / sc.e
sigma0 = doping * 1e6 * sc.e * mobility * 1e-4

def alpha_free(e):
    return sigma0 / (1 + (e * tau_scatter / hbar)**2) / (nr * sc.c * sc.epsilon_0) / 100

R_free = quad(lambda e: K * alpha_free(e) * e**2 / np.expm1(e / kT), 1e-9, 1.0,
              points=[0.01, 0.1], limit=200)[0]
radius = sc.e / (8 * np.pi * sc.epsilon_0 * eps_r * Ry)
n_screen = sc.epsilon_0 * eps_r * kT / (sc.e * radius**2) * 1e-6
B400 = closed_B(400.0)[0]
g400 = contact(Ry / (kB * 400))

print(f"temperature {T:.0f} K, kT = {kT:.5f} eV")
print(f"gap {Eg} eV, phonon energy {Ep} eV, phonon occupation {N:.4f}")
print(f"absorption strength A = {A:.0f} cm^-1 eV^-2, refractive index {nr}")
print(f"density-of-states masses: electron {me}, hole {mh} (electron masses)")
print(f"Nc = {Nc:.3e} cm^-3, Nv = {Nv:.3e} cm^-3")
print(f"intrinsic density ni = {ni:.3e} cm^-3")
for e in (1.10, 1.15, 1.20, 1.25):
    print(f"alpha({e:.2f} eV) = {alpha(e):.3f} cm^-1")
print(f"thermal photons above threshold = {photons:.3e} cm^-3")
print(f"mean absorption rate per such photon = {R0/photons:.3e} s^-1")
print(f"equilibrium rate R0 from absorption = {R0:.4e} cm^-3 s^-1")
print(f"equilibrium rate from carrier sum   = {equilibrium:.4e} cm^-3 s^-1")
print(f"B from absorption integral = {B:.4e} cm^3/s")
print(f"B from closed form         = {B_closed:.4e} cm^3/s")
print(f"B in SI = {B*1e-6:.4e} m^3/s")
print(f"share of emission that also emits a phonon = {share_emit:.4f}")
print(f"emission peak {peak:.4f} eV = {2*np.pi*hbar*c*1e7/peak:.1f} nm")
print(f"mean emitted photon energy = {mean_e:.4f} eV")
print(f"doping {doping:.1e} cm^-3: radiative lifetime = {1e3/(B*doping):.2f} ms")
print(f"mode test: phase velocity instead of group, ratio = {phase_sum/mode_formula:.4f}")
print(f"extinction/refractive index at peak = {kappa_ratio:.2e}")
print(f"exciton binding {Ry} eV: B with edge lowered by it = {B_edge:.3e} cm^3/s")
print(f"Coulomb contact enhancement at 300 K = {g_contact:.2f} (grid: {g_grid:.2f})")
print(f"static permittivity {eps_r}, exciton radius = {radius*1e9:.2f} nm")
print(f"total density n+p where Debye length equals this radius = {n_screen:.2e} cm^-3")
for dens in (1e16, 1e18, 1e19):
    a = brentq(lambda z: density(z, Nc) / dens - 1, -20, 10)
    b = brentq(lambda z: density(z, Nv) / dens - 1, -20, 10)
    b_ratio = carrier_rate(a, b) / dens**2 / B
    law = dens**2 / (Nc * Nv * np.exp(a + b))
    print(f"n=p={dens:.0e} cm^-3: B/B(low) = {b_ratio:.4f}, "
          f"np/(ni^2 exp(dmu/kT)) = {law:.4f}")
print(f"factor in B from 5 meV gap mismatch in ni^2 = {np.exp(0.005/kT):.3f}")
print(f"B(400 K)/B(300 K), fixed A = {B400/B_closed:.3f}")
print(f"same ratio with A scaled by Coulomb factor = {B400*g400/(B_closed*g_contact):.3f}")
print(f"wafer {thickness*1e4:.0f} um, light trapping: reabsorbed share = {p_re:.3f}")
print(f"ray test at alpha*W={aw_test}: {lost/count:.4f}, formula {reabsorbed(aw_test):.4f}")
print(f"Auger coefficient held at heavy-doping value {auger:.1e} cm^6/s: equals radiative at {B/auger:.2e} cm^-3")
print(f"mobility {mobility:.0f} cm^2/Vs, conductivity mass {m_cond} electron masses")
print(f"Drude free-carrier alpha at peak = {alpha_free(peak):.2e} cm^-1, band {alpha(peak):.3f} cm^-1")
print(f"false R0 from free carriers / true R0 = {R_free/R0:.2e}")
print("tests ok")
```

Output:

```
temperature 300 K, kT = 0.02585 eV
gap 1.12 eV, phonon energy 0.058 eV, phonon occupation 0.1187
absorption strength A = 7000 cm^-1 eV^-2, refractive index 3.5
density-of-states masses: electron 1.1, hole 1.1 (electron masses)
Nc = 2.895e+19 cm^-3, Nv = 2.895e+19 cm^-3
intrinsic density ni = 1.133e+10 cm^-3
alpha(1.10 eV) = 1.200 cm^-1
alpha(1.15 eV) = 6.433 cm^-1
alpha(1.20 eV) = 19.610 cm^-1
alpha(1.25 eV) = 69.955 cm^-1
thermal photons above threshold = 2.496e-05 cm^-3
mean absorption rate per such photon = 1.179e+10 s^-1
equilibrium rate R0 from absorption = 2.9443e+05 cm^-3 s^-1
equilibrium rate from carrier sum   = 2.9439e+05 cm^-3 s^-1
B from absorption integral = 2.2952e-15 cm^3/s
B from closed form         = 2.2952e-15 cm^3/s
B in SI = 2.2952e-21 m^3/s
share of emission that also emits a phonon = 0.8859
emission peak 1.1162 eV = 1110.8 nm
mean emitted photon energy = 1.1563 eV
doping 1.0e+16 cm^-3: radiative lifetime = 43.57 ms
mode test: phase velocity instead of group, ratio = 1.1441
extinction/refractive index at peak = 6.17e-06
exciton binding 0.015 eV: B with edge lowered by it = 3.994e-15 cm^3/s
Coulomb contact enhancement at 300 K = 18.08 (grid: 18.09)
static permittivity 11.7, exciton radius = 4.10 nm
total density n+p where Debye length equals this radius = 9.93e+17 cm^-3
n=p=1e+16 cm^-3: B/B(low) = 1.0000, np/(ni^2 exp(dmu/kT)) = 0.9998
n=p=1e+18 cm^-3: B/B(low) = 1.0008, np/(ni^2 exp(dmu/kT)) = 0.9759
n=p=1e+19 cm^-3: B/B(low) = 1.0082, np/(ni^2 exp(dmu/kT)) = 0.7842
factor in B from 5 meV gap mismatch in ni^2 = 1.213
B(400 K)/B(300 K), fixed A = 1.247
same ratio with A scaled by Coulomb factor = 0.825
wafer 200 um, light trapping: reabsorbed share = 0.771
ray test at alpha*W=0.01: 0.3294, formula 0.3289
Auger coefficient held at heavy-doping value 4.0e-31 cm^6/s: equals radiative at 5.74e+15 cm^-3
mobility 1000 cm^2/Vs, conductivity mass 0.26 electron masses
Drude free-carrier alpha at peak = 2.74e-03 cm^-1, band 2.441 cm^-1
false R0 from free carriers / true R0 = 2.74e+15
tests ok
```
